# Radiation damping from coil feedback: sech burst and maser threshold: test program

```python
"""Radiation damping of nuclear spins by a tuned coil.
Result under test: the coil turns the magnetization M towards +z at the rate
    1/tau = mu0*gamma*eta*Q*M0/2,
the signal after near-inversion is a sech pulse, and an inverted sample
amplifies a small seed only if T2 > tau.
Symbols: gamma gyromagnetic ratio, eta fraction of coil field energy inside
the sample, Q quality factor, M0 full magnetization, T2 transverse relaxation
time, kappa = omega0/(2Q) decay rate of the coil amplitude.
The coil is a sphere with turns evenly spaced along its axis.
Tests use units mu0 = gamma = omega0 = coil radius = number of turns = 1.
The worked example uses Hartree atomic units and prints eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, odeint, solve_ivp
from scipy.optimize import brentq

# ---------- coil field from a direct sum over the winding ----------
n_turn, n_phi = 600, 240
z_turn = -1 + (np.arange(n_turn) + 0.5) * 2 / n_turn
phi = np.arange(n_phi) * 2 * np.pi / n_phi
Z, PHI = np.meshgrid(z_turn, phi, indexing="ij")
RHO = np.sqrt(1 - Z**2)
wire = np.stack([RHO*np.cos(PHI), RHO*np.sin(PHI), Z], axis=-1)
element = np.stack([-RHO*np.sin(PHI), RHO*np.cos(PHI), 0*Z], axis=-1)
element *= (2*np.pi/n_phi) / n_turn


def winding_field(point):
    d = point - wire
    dist = np.linalg.norm(d, axis=-1, keepdims=True)
    return (np.cross(element, d) / dist**3).sum(axis=(0, 1)) / (4*np.pi)


b = 1/3                         # uniform inner field per unit current
coil_moment = 2*np.pi/3         # dipole moment per unit current
for p in ([0., 0., 0.], [0.3, 0.1, 0.4], [-0.5, 0.2, -0.3]):
    assert np.allclose(winding_field(np.array(p)), [0, 0, b], atol=1e-3)
for p in ([1.2, 0.5, 0.9], [0.2, -1.6, 0.4]):
    p = np.array(p)
    r = np.linalg.norm(p)
    nvec = p/r
    dipole = coil_moment*(3*nvec[2]*nvec - np.array([0, 0, 1]))/(4*np.pi*r**3)
    assert np.allclose(winding_field(p), dipole, atol=1e-3)

# ---------- reciprocity: flux of an off-centre dipole through all turns ----
# Flux through each turn is taken over the spherical cap above that turn;
# a surface patch at height z lies above a fraction (1+z)/2 of the turns.
moment = np.array([0.4, -0.3, 0.8])
place = np.array([0.2, 0.1, 0.3])
zg, wg = np.polynomial.legendre.leggauss(60)
linkage = 0.0
for zi, wi in zip(zg, wg):
    rho = np.sqrt(1-zi**2)
    surf = np.stack([rho*np.cos(phi), rho*np.sin(phi), zi+0*phi], axis=-1)
    d = surf - place
    r = np.linalg.norm(d, axis=1)[:, None]
    field = (3*d*(d @ moment)[:, None]/r**5 - moment/r**3)/(4*np.pi)
    radial = np.sum(field*surf, axis=1)
    linkage += wi*(1+zi)/2*radial.sum()*2*np.pi/n_phi
assert abs(linkage - b*moment[2]) < 1e-8

# ---------- inductance: flux linkage against field energy ----------
L = quad(lambda z: 0.5*np.pi*(1-z*z)*b, -1, 1)[0]
outer = dblquad(lambda c, r: 2*np.pi*r*r*(coil_moment/(4*np.pi*r**3))**2
                * (1+3*c*c), 1, np.inf, -1, 1)[0]
field_energy = b*b*4*np.pi/3 + outer
assert abs(L/field_energy - 1) < 1e-7
radius_ratio = 0.8
V = 4*np.pi/3*radius_ratio**3
eta_test = b*b*V/field_energy
assert abs(eta_test - 2/3*radius_ratio**3) < 1e-7


# ---------- closed form; time in tau, magnetization in M0 ----------
def burst(theta0, ratio):
    """Peak height and peak time for ratio = tau/T2."""
    u0 = np.cos(theta0) + ratio
    height = np.hypot(u0, np.sin(theta0))
    return height, -np.arctanh(u0/height)/height


# ---------- laboratory-frame circuit and Bloch equations ----------
def lab_run(Q, rate, relax, theta0, span):
    M0 = 2*rate/(eta_test*Q)
    R = L/Q

    def rhs(y, t):
        mx, my, mz, cur, charge, heat = y
        bx = b*cur
        dmx = my - relax*mx
        dmy = mz*bx - mx - relax*my
        dcur = (-R*cur - L*charge - b*V*dmx)/L
        return [dmx, dmy, -my*bx, dcur, cur, R*cur*cur]

    s = np.linspace(0, span, 401)
    y0 = [M0*np.sin(theta0), 0, M0*np.cos(theta0), 0, 0, 0]
    y = odeint(rhs, y0, s/rate, rtol=1e-9, atol=1e-13, mxstep=50000)
    height, s0 = burst(theta0, relax/rate)
    signal = np.hypot(y[:, 0], y[:, 1])/M0
    err_t = np.max(abs(signal - height/np.cosh(height*(s-s0))))
    mz_formula = height*np.tanh(height*(s-s0)) - relax/rate
    err_z = np.max(abs(y[:, 2]/M0 - mz_formula))
    zeeman_loss = V*(y[-1, 2]-y[0, 2])
    return max(err_t, err_z), y[-1, 5]/zeeman_loss


tip = np.pi - 0.1
err_coarse, _ = lab_run(3, 0.002, 0.0, tip, 10)
err_fine, heat_ratio = lab_run(3, 0.001, 0.0, tip, 10)
err_relax, _ = lab_run(3, 0.001, 0.0003, tip, 12)
# Residual error is the finite coil response time, of order 1/(kappa*tau).
assert err_fine < 0.04 and err_relax < 0.04
assert 1.5 < err_coarse/err_fine < 2.6
assert abs(heat_ratio - 1) < 3e-3
# For the undamped case the peak time is tau*ln tan(theta0/2).
assert abs(burst(tip, 0)[1] - np.log(np.tan(tip/2))) < 1e-9


# ---------- growth and threshold from linearized laboratory equations ------
def lab_growth(Q, rate, relax, mz_sign):
    M0 = 2*rate/(eta_test*Q)
    row_x = np.array([-relax, 1, 0, 0])
    row_y = np.array([-1, -relax, mz_sign*M0*b, 0])
    row_i = np.array([0, 0, -1/Q, -1]) - b*V/L*row_x
    matrix = np.array([row_x, row_y, row_i, [0, 0, 1, 0]])
    return np.max(np.linalg.eigvals(matrix).real)


assert abs(lab_growth(5, 0.001, 0.00025, -1)/0.00075 - 1) < 0.03
assert abs(lab_growth(5, 0.001, 0.00025, +1)/(-0.00125) - 1) < 0.03
Q_slow, rate_slow = 100, 0.005          # coil as slow as the spins
kappa = 1/(2*Q_slow)
relax = 0.25*rate_slow
root = (-(kappa+relax) + np.sqrt((kappa-relax)**2 + 4*kappa*rate_slow))/2
assert abs(lab_growth(Q_slow, rate_slow, relax, -1)/root - 1) < 0.02
critical = brentq(lambda g: lab_growth(Q_slow, rate_slow, g, -1),
                  0.3*rate_slow, 2*rate_slow)
assert abs(critical/rate_slow - 1) < 5e-3

# ---------- worked example: hydrogen nuclei, round model parameters --------
hartree = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius")/const.angstrom
hbar_eVs = const.hbar/const.e
alpha = const.fine_structure
mu0_au = 4*np.pi*alpha**2
gamma_au = (const.value("proton g factor")
            / (2*const.value("proton-electron mass ratio")))
coil_radius, sample_radius = 5e7, 4e7    # angstrom
density = 0.06                          # nuclei per cubic angstrom
omega0, kT = 2.5e-6, 0.025              # eV
Q = 100
gap = 0.02                              # pulse angle short of pi, rad
relax_T2, relax_T1 = 4e-14, 1e-14       # hbar/T2 and hbar/T1, eV
eta = 2/3*(sample_radius/coil_radius)**3
polar = np.tanh(omega0/(2*kT))
weights = np.exp(np.array([0.5, -0.5])*omega0/kT)
assert abs((weights[0]-weights[1])/weights.sum()/polar - 1) < 1e-9
M0_au = density*bohr**3*gamma_au*polar/2
coupling = mu0_au*gamma_au**2*hartree*bohr**3
rate = mu0_au*gamma_au*eta*Q*M0_au/2*hartree
# The same rate worked out in SI units.
gamma_SI = const.value("proton gyromag. ratio")
M0_SI = density*1e30*gamma_SI*const.hbar*polar/2
rate_SI = const.mu_0*gamma_SI*eta*Q*M0_SI/2
assert abs(rate_SI*hbar_eVs/rate - 1) < 1e-6
tau = 1/rate
ratio = relax_T2/rate
kappa_eV = omega0/(2*Q)
assert kappa_eV > 1000*rate and omega0 > 1000*rate


def rotating(s, y, loss, pump):
    m, z = y
    return [-(z+loss)*m, m*m - pump*(z+1)]


def integrate(loss, pump, span):
    start = [np.sin(np.pi-gap), np.cos(np.pi-gap)]
    return solve_ivp(rotating, (0, span), start, args=(loss, pump),
                     method="DOP853", rtol=1e-9, atol=1e-12,
                     dense_output=True)


width_factor = 2*np.arccosh(2)
results = []
for loss in (0.0, ratio):
    height, s0 = burst(np.pi-gap, loss)
    s = np.linspace(0, 30, 60001)
    m, z = integrate(loss, 0.0, 30).sol(s)
    above = s[m > m.max()/2]
    assert abs(m.max()-height) < 1e-5
    assert abs(s[m.argmax()]-s0) < 2e-3
    assert abs(above[-1]-above[0]-width_factor/height) < 3e-3
    assert abs(z[-1]-(height-loss)) < 1e-5
    results.append((height, s0*tau, width_factor/height*tau, height-loss))

Q_threshold = Q*ratio
Q_low = 20
rate_low = rate*Q_low/Q
ratio_low = relax_T2/rate_low
m_low = integrate(ratio_low, 0.0, 30).sol(np.linspace(0, 30, 3001))[0]
assert ratio_low > 1 and m_low.argmax() == 0
growth = -np.cos(np.pi-gap)*rate - relax_T2
growth_low = -np.cos(np.pi-gap)*rate_low - relax_T2

pump = relax_T1/rate
steady_z = -ratio
steady_m = np.sqrt(pump*(1-ratio))
final = integrate(ratio, pump, 900).y[:, -1]
assert np.allclose(final, [steady_m, steady_z], atol=1e-5)
final_low = integrate(ratio_low, relax_T1/rate_low, 300).y[:, -1]
assert abs(final_low[0]) < 1e-6 and abs(final_low[1]+1) < 1e-5

print("TESTS (dimensionless)")
print(f"lab run, max error, 1/tau=0.002 omega0: {err_coarse:.4f}")
print(f"lab run, max error, 1/tau=0.001 omega0: {err_fine:.4f}")
print(f"lab run with tau/T2=0.3, max error: {err_relax:.4f}")
print(f"heat in R / Zeeman energy lost: {heat_ratio:.5f}")
print(f"threshold tau/T2, slow coil: {critical/rate_slow:.5f}")
print(f"growth*tau, slow coil, tau/T2=0.25, lab: "
      f"{lab_growth(Q_slow, rate_slow, relax, -1)/rate_slow:.4f}")
print(f"growth*tau, slow coil, quadratic: {root/rate_slow:.4f}")
print("INPUTS")
print(f"coil radius: {coil_radius:.1e} angstrom")
print(f"sample radius: {sample_radius:.1e} angstrom")
print(f"density of nuclei: {density:.3f} angstrom^-3")
print(f"hbar*omega0: {omega0:.2e} eV")
print(f"kB*T: {kT:.3f} eV")
print(f"Q: {Q}")
print(f"pulse angle short of pi: {gap:.3f} rad")
print(f"hbar/T2: {relax_T2:.2e} eV")
print(f"hbar/T1 (pumped case only): {relax_T1:.2e} eV")
print("RATE")
print(f"filling factor eta: {eta:.4f}")
print(f"polarization: {polar:.4e}")
print(f"mu0*(hbar*gamma)^2: {coupling:.4e} eV angstrom^3")
print(f"hbar*gamma*mu0*M0: {coupling*density*polar/2:.4e} eV")
print(f"hbar/tau: {rate:.4e} eV")
print(f"1/tau converted: {rate/hbar_eVs:.1f} s^-1")
print(f"tau: {tau:.4e} hbar/eV")
print(f"tau converted: {tau*hbar_eVs*1e3:.3f} ms")
print(f"hbar*kappa of coil: {kappa_eV:.3e} eV")
print(f"tau/T2: {ratio:.4f}")
for name, res in zip(("NO T2", "WITH T2"), results):
    print(f"BURST {name}")
    print(f"peak M_t/M0: {res[0]:.4f}")
    print(f"peak time: {res[1]:.4e} hbar/eV")
    print(f"peak time converted: {res[1]*hbar_eVs*1e3:.2f} ms")
    print(f"full width at half height: {res[2]:.4e} hbar/eV")
    print(f"final M_z/M0: {res[3]:.4f}")
print("THRESHOLD")
print(f"threshold Q: {Q_threshold:.2f}")
print(f"hbar*initial growth rate, Q={Q}: {growth:.4e} eV")
print(f"hbar/tau, Q={Q_low}: {rate_low:.4e} eV")
print(f"tau/T2, Q={Q_low}: {ratio_low:.4f}")
print(f"hbar*initial growth rate, Q={Q_low}: {growth_low:.4e} eV")
print("PUMPED STEADY STATE")
print(f"tau/T1: {pump:.4f}")
print(f"M_z/M0: {steady_z:.4f}")
print(f"M_t/M0: {steady_m:.4f}")
print("PASS")
```

Running it gives:

```
TESTS (dimensionless)
lab run, max error, 1/tau=0.002 omega0: 0.0397
lab run, max error, 1/tau=0.001 omega0: 0.0198
lab run with tau/T2=0.3, max error: 0.0129
heat in R / Zeeman energy lost: 1.00000
threshold tau/T2, slow coil: 1.00000
growth*tau, slow coil, tau/T2=0.25, lab: 0.4430
growth*tau, slow coil, quadratic: 0.4430
INPUTS
coil radius: 5.0e+07 angstrom
sample radius: 4.0e+07 angstrom
density of nuclei: 0.060 angstrom^-3
hbar*omega0: 2.50e-06 eV
kB*T: 0.025 eV
Q: 100
pulse angle short of pi: 0.020 rad
hbar/T2: 4.00e-14 eV
hbar/T1 (pumped case only): 1.00e-14 eV
RATE
filling factor eta: 0.3413
polarization: 5.0000e-05
mu0*(hbar*gamma)^2: 6.2427e-09 eV angstrom^3
hbar*gamma*mu0*M0: 9.3640e-15 eV
hbar/tau: 1.5981e-13 eV
1/tau converted: 242.8 s^-1
tau: 6.2573e+12 hbar/eV
tau converted: 4.119 ms
hbar*kappa of coil: 1.250e-08 eV
tau/T2: 0.2503
BURST NO T2
peak M_t/M0: 1.0000
peak time: 2.8816e+13 hbar/eV
peak time converted: 18.97 ms
full width at half height: 1.6481e+13 hbar/eV
final M_z/M0: 1.0000
BURST WITH T2
peak M_t/M0: 0.7498
peak time: 3.6029e+13 hbar/eV
peak time converted: 23.71 ms
full width at half height: 2.1982e+13 hbar/eV
final M_z/M0: 0.4995
THRESHOLD
threshold Q: 25.03
hbar*initial growth rate, Q=100: 1.1978e-13 eV
hbar/tau, Q=20: 3.1963e-14 eV
tau/T2, Q=20: 1.2515
hbar*initial growth rate, Q=20: -8.0438e-15 eV
PUMPED STEADY STATE
tau/T1: 0.0626
M_z/M0: -0.2503
M_t/M0: 0.2166
PASS
```
